The photon's Landau–Peierls function, local detection and the position operator, part 1

(Sections cited here and not found follow in the second part.)

**Referee's comment on the argument that a photon has a position wave function like an electron**

**The argument under review**

The argument works with the free electromagnetic field in the Coulomb gauge, with ħ = c = 1 and Heaviside–Lorentz units. The mode operators obey [a_λ(k), a†_λ′(k′)] = δ_λλ′ δ³(k − k′), where λ = ±1 labels two orthonormal polarization vectors e_λ(k) perpendicular to k. A one-photon state is

|γ⟩ = Σ_λ ∫d³k c_λ(k) a†_λ(k)|0⟩,  Σ_λ ∫d³k |c_λ|² = 1,

and the argument attaches to it the Landau–Peierls function

ψ(x) = Σ_λ ∫d³k (2π)^(−3/2) e_λ(k) c_λ(k) e^(ik·x).

It then makes five claims.

1. ψ has norm 1 and obeys i∂_tψ = √(−∇²) ψ, so it is a wave function.
2. |ψ(x)|² is the probability density of finding the photon at x, and a detector at x responds to it.
3. The position operator is multiplication of ψ by x, that is i∇_k in momentum space. Its components commute and form a vector.
4. If transversality is an obstacle to claim 3, one lets i∇_k act on the two scalar amplitudes c_λ(k) instead.
5. The electron has a Newton–Wigner position operator, and nothing changes when the mass is set to zero.

Claim 1 is correct. I use the Fourier convention F(x) = ∫d³k (2π)^(−3) F̃(k) e^(ik·x), for which ∫d³x |F|² = ∫d³k (2π)^(−3) |F̃|². Then ψ̃ = (2π)^(3/2) Σ e_λ c_λ, the orthonormality of the e_λ gives ∫|ψ|² d³x = Σ∫|c_λ|² d³k = 1, and the time factor e^(−ikt) of each mode, with k = |k|, is the stated equation. These facts say that ψ labels the state faithfully. They do not say that its argument x is the place where the photon acts. Claims 2 to 5 fail, for two separate reasons.

**Claim 2: how ψ is related to the fields**

Charges couple to the fields at their own position, so the value of ψ at x has a local meaning only if it is fixed by the fields near x. The mode expansion is

A(x,t) = Σ_λ ∫d³k (2π)^(−3/2) (2k)^(−1/2) [e_λ a_λ e^(ik·x − ikt) + h.c.],  E = −∂_tA,  B = ∇×A.

Define the amplitudes 𝓐 = ⟨0|A|γ⟩, 𝓔 = ⟨0|E|γ⟩, 𝓑 = ⟨0|B|γ⟩ at t = 0. Only the annihilation terms contribute, with ⟨0|a_λ(k)|γ⟩ = c_λ(k), and −∂_t brings down +ik. Therefore

𝓐̃ = (2k)^(−1/2) ψ̃,  𝓔̃ = i (k/2)^(1/2) ψ̃,  𝓐̃ = −i𝓔̃/k,  𝓑̃ = ik×𝓐̃ = k̂×𝓔̃.  (1)

The annihilation part E⁺ gives E⁺|γ⟩ = 𝓔|0⟩. In the normal-ordered product :E·E: only the two cross terms survive in a one-photon state, so ⟨:E²:⟩ = 2|𝓔|², and likewise for B. The energy density ½⟨:E² + B²:⟩ is thus |𝓔|² + |𝓑|². Since 𝓔̃ is perpendicular to k, |𝓑̃| = |𝓔̃|, the two parts integrate to the same value, and

⟨H⟩ = ⟨k⟩ = 2∫|𝓔|² d³x.  (2)

Inverting (1) gives ψ̃ = −i√2 k^(−1/2) 𝓔̃, or ψ = −i√2 (−∇²)^(−1/4) 𝓔. To find the kernel of this operator I keep a mass m for later comparison. The definition of the gamma function, with the variable rescaled, gives

(k² + m²)^(−1/4) = Γ(¼)⁻¹ ∫₀^∞ dt t^(−3/4) e^(−t(k² + m²)).

The Gaussian has the transform ∫d³k (2π)^(−3) e^(−tk²) e^(ik·x) = (4πt)^(−3/2) e^(−r²/4t), a product of three one-dimensional Gaussian integrals. The kernel is then

K_m(r) = [Γ(¼)(4π)^(3/2)]⁻¹ ∫₀^∞ dt t^(−9/4) e^(−m²t − r²/4t).

For m = 0 put s = r²/4t, so that |dt| = r² ds/4s². The integral becomes (r²/4)^(−5/4) ∫ s^(1/4) e^(−s) ds = 4^(5/4) r^(−5/2) Γ(5/4). With Γ(5/4) = Γ(¼)/4 and (4π)^(3/2) = 8π^(3/2),

K₀(r) = 4^(1/4) r^(−5/2)/(8π^(3/2)) = C r^(−5/2),  C = 1/[2(2π)^(3/2)] = 0.0317468,

ψ(x) = −i√2 C ∫d³x′ 𝓔(x′) |x − x′|^(−5/2).  (3)

For m > 0 put t = (r/2m)e^y. The exponent becomes −mr cosh y and t^(−9/4)dt = (2m/r)^(5/4) e^(−5y/4) dy. With the integral representation K_ν(z) = ∫₀^∞ cosh(νy) e^(−z cosh y) dy of the modified Bessel function, the t integral equals 2(2m/r)^(5/4) K_{5/4}(mr), and since 2^(9/4)/(4π)^(3/2) = 2^(3/4)/(2π)^(3/2),

K_m(r) = 2^(3/4) (m/r)^(5/4) K_{5/4}(mr)/[(2π)^(3/2) Γ(¼)].

Because cosh y ≥ 1, this falls as e^(−mr) times a power. A mass cuts the nonlocality off at 1/m. For m = 0 there is no such length, and ψ at x collects contributions from 𝓔 at all distances.

No choice of state removes this. Suppose 𝓔 and ψ both vanish outside a bounded region and are square integrable. On a line k = τn through the origin, 𝓔̃(τn) = ∫𝓔(x) e^(−iτ n·x) d³x is a power series in τ that converges everywhere, because n·x is bounded on the support; the same holds for ψ̃. Choose a direction n and a component for which 𝓔̃ is not identically zero. For small τ > 0 that component behaves as ατ^j and the same component of ψ̃ as βτ^l, with integers j and l, while (1) demands j = l + ½. So ψ cannot have bounded support when 𝓔 does. The magnetic amplitude cannot either. On the line k̂ = sign(τ) n. If 𝓑̃ were also an entire series, the equality 𝓑̃ = n×𝓔̃ for τ > 0 would extend to all τ, while (1) gives 𝓑̃ = −n×𝓔̃ for τ < 0. Then n×𝓔̃ = 0 on a half-line, hence on the whole line, and together with n·𝓔̃ = 0 this makes 𝓔̃ vanish.

The last result is a possible defence of claim 2: outside the support of 𝓔 a single photon still has a magnetic amplitude, so the region is not empty. A coherent state closes this escape. Let D = exp Σ∫d³k (c_λ a†_λ − c*_λ a_λ) with the same c_λ, and take the state D|0⟩, whose mean photon number is Σ∫|c|² = 1. Since D†a_λD = a_λ + c_λ, the fields are shifted by numbers,

D†ED = E + 2 Re 𝓔,  D†BD = B + 2 Re 𝓑.

Choose 𝓔 real and zero outside a ball of radius a. The multiplier 1/k is real and even in k, so it maps real functions to real functions, and (1) makes 𝓐 and 𝓑 purely imaginary. The shifts are E_cl = 2𝓔 and B_cl = 0, and both vanish outside the ball. Any observable F built from E and B at points outside the ball has ⟨0|D†F(E,B)D|0⟩ = ⟨0|F(E,B)|0⟩. This persists for a finite time. The shifts obey the free Maxwell equations, and the classical energy in an outside ball whose radius shrinks at unit speed cannot grow, because the inward Poynting flux obeys |E×B| ≤ ½(E² + B²) and is at most the energy given up at the receding surface. A detector at distance r from the centre, coupled to the local fields for a time shorter than r − a, therefore responds exactly as in the vacuum. The Landau–Peierls density operator is Ψ†·Ψ with Ψ(x) = Σ∫d³k (2π)^(−3/2) e_λ a_λ e^(ik·x), and ΨD|0⟩ = ψD|0⟩, so its mean value at x is |ψ(x)|², which does not vanish identically in the outside region, because ψ has unbounded support. Ψ†·Ψ(x) is therefore not an observable built from the fields near x, and claim 2 is false as a statement about local detection.

**A state with numbers**

Take round model parameters: a = 1 μm, lengths in units of a, and

𝓔 = N ∇×(ẑ g),  g(r) = (1 − r²)⁴ for r < 1,  g = 0 for r > 1.

As a curl, 𝓔 is transverse. With ẑ = cosθ r̂ − sinθ θ̂ and r̂×θ̂ = φ̂, ∇×(ẑg) = g′ r̂×ẑ = −g′ sinθ φ̂. For the transform of g, integrate first over discs of constant z: ∫2πρ dρ (1 − z² − ρ²)⁴ = (π/5)(1 − z²)⁵. Poisson's integral J_ν(k) = (k/2)^ν [√π Γ(ν + ½)]⁻¹ ∫_{−1}^{1} (1 − z²)^(ν − ½) cos kz dz with ν = 11/2 and Γ(6) = 120 then gives

g̃(k) = (π/5) ∫_{−1}^{1} (1 − z²)⁵ cos kz dz = 24π^(3/2) (2/k)^(11/2) J_{11/2}(k).  (4)

The volume integral is G = 4π(1/3 − 4/5 + 6/7 − 4/9 + 1/11) = 512π/3465 = 0.464212 a³. Since |𝓔̃|² = N²k² sin²θ g̃², |ψ̃|² = (2/k)|𝓔̃|² and ∫sin²θ dΩ = 8π/3, normalization requires 2N²(8π/3)(2π)^(−3) ∫k³g̃² dk = 1, and quadrature gives N² = 1.00937 a⁻². The real-space integral ∫|𝓔|² = N²(8π/3)∫r²g′² dr equals 2.17107/a, so (2) gives ⟨k⟩ = 2 × 2.17107 = 4.34214/a. With ħc/a = 0.197327 eV the mean energy is 4.34214 × 0.197327 = 0.857 eV.

The multiplier k^(−1/2) commutes with the curl, so

ψ = −i√2 N ∇×(ẑh),  h = K₀ * g,  |ψ|² = 2N² h′² sin²θ.

For the radial convolution let s = |x − x′|, |x′| = t and γ the angle between x and x′. From s² = r² + t² − 2rt cosγ follows sinγ dγ = s ds/rt, so ∫dΩ′ s^(−5/2) = (2π/rt)∫s^(−3/2) ds = (4π/rt)[|r − t|^(−1/2) − (r + t)^(−1/2)]. Multiplying by C t² g(t), and noting that t g(t) is odd so that the second term is the first one continued to negative t,

r h(r) = 4πC ∫_{−1}^{1} t g(t) |r − t|^(−1/2) dt.

For r > 1 the kernel can be expanded in x′. The linear term averages to zero and the average of x′_i x′_j is δ_ij⟨t²⟩/3, so h = G[1 + (⟨t²⟩/6)∇² + …] C r^(−5/2). Here ⟨t²⟩ = ∫t⁴g/∫t²g = B(5/2, 5)/B(3/2, 5) = (3/2)/(13/2) = 3/13. With ∇²r^p = p(p + 1)r^(p−2), one has ∇²r^(−5/2) = (15/4) r^(−9/2), whose derivative is −(135/8) r^(−11/2). The factor ⟨t²⟩/6 = 1/26 then gives

h = CG r^(−5/2)[1 + 15/(104r²) + …],  h′ = −(5/2)CG r^(−7/2)[1 + 27/(104r²) + …].  (5)

The density falls as r^(−7). The weight beyond R is 2N²(8π/3)(25/4)C²G² ∫_R^∞ r^(−5)[1 + 27/(52r²)] dr, that is

P(r > R) = (25π/3) N²C²G² R^(−4) [1 + 9/(26R²) + …].

The coefficient is 26.1799 × 1.00937 × 0.0317468² × 0.464212² = 0.00573921 a⁴.

At r = 2a the leading law gives h′ = −2.5 × 0.0317468 × 0.464212 × 2^(−7/2) = −0.00325651 a^(−1/2). The full value is −0.00349054 a^(−1/2), larger by 7.2 % of the leading law; the correction 27/416 in (5) supplies 6.5 % and the higher terms the rest. On the equator |ψ|² = 2 × 1.00937 × 0.00349054² = 2.46 × 10⁻⁵ a⁻³. The integrated weights are 0.99085 inside the ball, 0.00915 beyond a, 3.93 × 10⁻⁴ beyond 2a and 5.759 × 10⁻⁷ beyond 10a. The leading law at 10a gives 5.739 × 10⁻⁷; the excess of 0.35 % relative to it is the term 9/2600.

In the coherent state, then, the Landau–Peierls density assigns a mean photon number of 0.00915 to a region that every local measurement finds to be vacuum. The normal-ordered energy ½∫E_cl² = 2∫𝓔², which is the same 0.857 eV, lies wholly inside the ball.

In the one-photon state the outside energy is magnetic. The method used for K₀, with k⁻¹ = Γ(½)⁻¹∫t^(−1/2)e^(−tk²)dt and ∫t⁻² e^(−r²/4t) dt = 4/r², gives the kernel 4/[√π (4π)^(3/2) r²] = 1/(2π²r²) for 1/k. Its angular integral is (1/πrt) ln[(r + t)/|r − t|], so u = k⁻¹g obeys ru = −π⁻¹∫_{−1}^{1} t g ln|r − t| dt. From (1), 𝓑 = −iN ∇×∇×(ẑu) = −iN[∇(u′cosθ) − ẑ∇²u]. The gradient has components u″cosθ along r̂ and −u′ sinθ/r along θ̂, and ∇²u = u″ + 2u′/r, so

𝓑 = −iN[−2cosθ (u′/r) r̂ + sinθ (u″ + u′/r) θ̂].

Far away u → G/(2π²r²), u″ + u′/r → (6 − 2)G/(2π²r⁴), and the energy density falls as r^(−8), one power faster than |ψ|². The fraction of the energy beyond a is 0.00883, near the Landau–Peierls weight 0.00915 but not equal to it. The two densities are not proportional: at 2a on the equator |𝓑|² = 4.12 × 10⁻⁵ a⁻⁴, the ratio to |ψ|² is 4.12177/2.45961 = 1.68/a against ⟨k⟩ = 4.34/a, and at large r the ratio falls as 1/r. The vanishing of 𝓔 outside the ball also holds at t = 0 only, since ∂_t𝓔̃ = −ik𝓔̃ contains |τ| on a line through the origin, and the reasoning used for 𝓑 shows that ∂_t𝓔 has unbounded support.

Claim 2 has a regime of approximate validity. If c_λ is concentrated within Δk ≪ k₀ of a wave number k₀, the factor √k in (1) is √k₀ up to a relative change of order Δk/k₀, and |ψ|² ≈ 2|𝓔|²/k₀ to that order wherever the packet is appreciable. The condition restricts wave numbers, not directions, and what |ψ|² follows is the electric part of the energy density. For two narrow packets at ±k₀ẑ with the same linear polarization and opposite amplitudes, 𝓔 ∝ sin k₀z and, by 𝓑̃ = k̂×𝓔̃, 𝓑 ∝ cos k₀z with the same amplitude, so |ψ|² has nodes while |𝓔|² + |𝓑|² is uniform on the scale of a wavelength and follows the envelope of the packets. If the wave vectors are also concentrated about one direction, then |𝓑| ≈ |𝓔| and |ψ|² ≈ (|𝓔|² + |𝓑|²)/k₀ wherever the packet is appreciable, though not at its nodes or in its far tails; such a packet extends over many wavelengths in every direction and its density varies slowly on the scale of one wavelength.

**Claim 3: multiplication by x**

Photon states are the transverse functions, k·ψ̃ = 0. Multiplication by x_i is i∂_i = i∂/∂k_i on ψ̃, because i∂_i∫F e^(−ik·x) d³x = ∫x_iF e^(−ik·x) d³x. Let P = 1 − k̂k̂ᵀ be the transverse projector and n_i = ∂_ik̂ = Pe_i/k, with e_i the Cartesian unit vectors. Differentiating k̂·ψ̃ = 0 gives k̂·∂_iψ̃ = −n_i·ψ̃ = −ψ̃_i/k, so

(1 − P)∂_iψ̃ = −k̂ ψ̃_i/k.  (6)

Since ψ̃ does not vanish, this is nonzero for at least one i. The corresponding x_iψ is not a photon state, and multiplication by x is not an operator on the photon space. What its matrix elements between photon states define is the projection X_Pi = P i∂_i, the Pryce operator. It is Hermitian on transverse functions, since ⟨χ|P i∂_iψ⟩ = ⟨χ|i∂_iψ⟩ for transverse χ, and [X_Pi, k_j] = iδ_ij. Introduce the spin matrices (S_l)_jm = −iε_ljm and the helicity Λ = S·k̂. Then (Λψ̃)_j = −iε_ljm k̂_lψ̃_m = i(k̂×ψ̃)_j, and on transverse functions Λ² = −k̂×(k̂×·) = 1, so Λ = ±1. Also

[(k×S)_iψ̃]_j = −iε_iab ε_bjm k_aψ̃_m = −i(δ_ij k·ψ̃ − k_jψ̃_i) = i k_jψ̃_i,

and (6) gives

X_P = i∇ + k×S/k².  (7)

X_P commutes with Λ. In P i∂_i(i k̂×ψ̃) the term with n_i×ψ̃ is a cross product of two transverse vectors, lies along k̂ and is removed by P; the remaining term −k̂×∂_iψ̃ equals −k̂×P∂_iψ̃ = ΛX_Piψ̃.

X_P is a vector. A rotation acts as ψ̃(k) → Rψ̃(R⁻¹k), with generators J = L + S, L_i = −iε_iab k_a∂_b. Directly, [L_i, ∂_j] = iε_ijb∂_b and [L_i, k_j] = −iε_iaj k_a = iε_ija k_a. For the matrix kkᵀ, [L_i, k_jk_m] = iε_ija k_ak_m + iε_ima k_jk_a, while [S_i, kkᵀ]_jm = −iε_ija k_ak_m + iε_iam k_jk_a is the negative of this. So [J_i, P] = 0 and [J_i, X_Pj] = P[L_i, i∂_j] = iε_ijl X_Pl.

Its components do not commute. X_PiX_Pjψ̃ = −P(∂_iP)∂_jψ̃ − P∂_i∂_jψ̃, and the last term is symmetric in i and j. From ∂_iP = −n_ik̂ᵀ − k̂n_iᵀ follows P∂_iP = −n_ik̂ᵀ, so P(∂_iP)∂_jψ̃ = n_i(n_j·ψ̃), and

[X_Pi, X_Pj]ψ̃ = −n_i(n_j·ψ̃) + n_j(n_i·ψ̃) = (n_i×n_j)×ψ̃.

The product n_i×n_j lies along k̂ with component k̂·(e_i×e_j)/k² = ε_ijl k̂_l/k², and k̂×ψ̃ = −iΛψ̃. Therefore

[X_Pi, X_Pj] = −iε_ijl k_lΛ/k³.  (8)

Since Λ = ±1 there is no k at which all three commutators vanish, and the three components have no joint eigenstates. The commutator (8) is of order k⁻², a squared reduced wavelength, which is why the failure is invisible at a resolution much coarser than the wavelength.

The density |ψ|² can be tested against X_P. Its first moment is ⟨X_P⟩. Its second moment is Σ_i‖∂_iψ̃‖², and each ∂_iψ̃ splits into orthogonal transverse and longitudinal parts. The transverse parts give Σ_i‖X_Piψ̃‖² = ⟨X_P²⟩, and by (6) the longitudinal parts give Σ_i|ψ̃_i|²/k² = |ψ̃|²/k². Hence

∫r²|ψ|² d³x = ⟨X_P²⟩ + ⟨k⁻²⟩.  (9)

The weight of a region V is the mean of the positive operator Pχ_VP, with χ_V the indicator function of V. If these operators were orthogonal projectors, as the spectral projectors of a position operator are, the second-moment operator would be the square of the first-moment operator. The strictly positive gap k⁻² excludes this. |ψ|² defines a positive-operator-valued measure, an unsharp localization. In the example 0.311111 a² = 0.222222 a² + 0.0888889 a², and the gap is 29 % of the second moment. The printed digits coincide with 14/45, 2/9 and 4/45; I record this as an observation and do not use it. By (5) the fourth moment, with integrand r⁶·r^(−7), diverges logarithmically.

So far, ψ has proved a faithful label of the one-photon state but |ψ|² not a local detection density, and multiplication by x has proved not to be an operator on photon states, while its projection X_P has components that do not commute. It remains to ask whether any other position operator does better, and to examine claims 4 and 5.

Numbers in the example were calculated in double precision.
